# Why H and D atoms form HD at 2.03, not 2

## Question

I am looking at atomic hydrogen and deuterium released together in silicon dioxide. Both have the same concentration $n$, and H diffuses $\sqrt2$ times faster than D. Atoms that meet form H$_2$, HD or D$_2$. I am asked to show that HD initially forms at 2.03 times the geometric mean of the H$_2$ and D$_2$ rates.

I took each rate as a diffusivity times a product of concentrations. For HD I tried the geometric mean $\sqrt{D_HD_D}$, which gives a ratio of 1, or 2 if I count the mixed pairs twice. Where do the last 0.03 come from? What does "initially" mean here, and would the number survive in a real oxide?

## Answer

The 2 comes from counting pairs. The 0.03 appears because the diffusivities of two moving partners add: their arithmetic mean enters, not their geometric mean.

### Assumptions

The atoms are neutral, independent and placed at random, with uniform concentrations. Two atoms react irreversibly when their separation first reaches $R$, which is the same for all isotope pairs. The atoms are dilute, so each pair can be treated in a mean field of the others. I write $W$ for molecules formed per volume and time, and $r=D_H/D_D$.

### Relative diffusion

Let $p(\mathbf x_A,\mathbf x_B,t)$ be the joint probability density of two atoms. Since they move independently,

$$\partial_t p=D_A\nabla_A^2p+D_B\nabla_B^2p .$$

In a uniform medium with a uniform start, $p$ depends on the positions only through $\mathbf s=\mathbf x_A-\mathbf x_B$. Then $\nabla_A p=\nabla_s p$ and $\nabla_B p=-\nabla_s p$. The minus sign disappears in the second derivative, so

$$\partial_t p=D_{AB}\nabla_s^2p,\qquad D_{AB}=D_A+D_B .$$

The sum does not require hops much shorter than $R$. Suppose both atoms hop on the same lattice, with hop rates $\Gamma_A$ and $\Gamma_B$ and equally likely forward and backward hops. A hop of A changes $\mathbf s$ by a lattice step, and a hop of B changes it by minus a lattice step. The separation therefore makes the same random walk for every isotope pair, at total rate $\Gamma_A+\Gamma_B$, and all encounter times scale as $1/(\Gamma_A+\Gamma_B)$. This argument needs equivalent sites. With a spread of site energies or barriers the hop rates depend on position and the sum is no longer exact.

### The encounter rate

Let $g(s,t)$ be the density of B atoms at distance $s$ from an A atom, divided by their mean density. Initially $g=1$ for $s>R$. Reaction imposes $g(R,t)=0$, and $g\to1$ far away. Spherical symmetry gives

$$\partial_t g=\frac{D_{AB}}{s}\,\partial_s^2(sg).$$

With $u=sg$ this becomes $\partial_tu=D_{AB}\partial_s^2u$, with $u(R,t)=0$ and $u(s,0)=s$. Split the initial value as $s=(s-R)+R$. The first part is already a stationary solution that vanishes at $R$. The second part is a constant facing an absorbing wall, which evolves into an error function. Hence

$$g=1-\frac Rs+\frac Rs\,\mathrm{erf}\!\left(\frac{s-R}{\sqrt{4D_{AB}t}}\right).$$

At $s=R$ the error function is zero, so only its derivative contributes from the last term:

$$\left.\partial_sg\right|_R=\frac1R+\frac{2}{\sqrt\pi}\frac1{\sqrt{4D_{AB}t}}
=\frac1R+\frac1{\sqrt{\pi D_{AB}t}} .$$

The inward flux through the sphere of area $4\pi R^2$ gives the rate coefficient

$$k_{AB}(t)=4\pi R^2D_{AB}\left.\partial_sg\right|_R
=4\pi RD_{AB}\left[1+\frac{R}{\sqrt{\pi D_{AB}t}}\right].$$

The bracket tends to 1 once $D_{AB}t\gg R^2$. A depleted zone has then formed around each atom, and fresh partners must arrive from outside it.

### Counting the pairs

Take $N$ atoms of each isotope in a volume $V$, so $n=N/V$. A given pair reacts at rate $k_{AB}/V$. There are $N^2$ mixed pairs but only $N(N-1)/2$ H–H pairs, because exchanging two H atoms does not give a new pair. Dividing by $V$ and taking $N$ large,

$$W_{HD}=k_{HD}n^2,\qquad W_{H_2}=\tfrac12k_{HH}n^2,\qquad W_{D_2}=\tfrac12k_{DD}n^2 .$$

For like atoms $D_{HH}=2D_H$, and this 2 cancels the $\tfrac12$. After the transient,

$$W_{HD}=4\pi R(D_H+D_D)n^2,$$
$$W_{H_2}=4\pi RD_Hn^2,\qquad W_{D_2}=4\pi RD_Dn^2 .$$

The common factor $4\pi Rn^2$ cancels in the ratio:

$$\rho=\frac{W_{HD}}{\sqrt{W_{H_2}W_{D_2}}}
=\frac{D_H+D_D}{\sqrt{D_HD_D}}=\sqrt r+\frac1{\sqrt r}.$$

For $r=\sqrt2$,

$$\rho=2^{1/4}+2^{-1/4}=1.189+0.841=2.030 .$$

As an independent test, take two atoms on a periodic $3\times3\times3$ lattice and solve for their mean encounter times, keeping both positions and never introducing a relative coordinate. Summing the resulting rates over all pairs of 40 H and 40 D atoms, and removing the finite-number factor $N/(N-1)$, gives 2.03010, the same as the formula.

### Why the excess is small

Since

$$\rho-2=\left(r^{1/4}-r^{-1/4}\right)^2\ge0,$$

the ratio has its minimum, 2, at equal diffusivities. Exchanging the fast and slow isotope, $r\to1/r$, changes nothing. With $\ell=\ln r$,

$$\rho=2\cosh(\ell/2)\simeq2+\ell^2/4 .$$

For $r=\sqrt2$, $\ell=0.347$ and the correction is 0.030. The excess is quadratic in the isotope effect. By contrast, $W_{H_2}/W_{D_2}=r$, so comparing H$_2$ with D$_2$ is a much more sensitive way to see the different diffusivities.

The total formation rate is proportional to $D_H+D_D+(D_H+D_D)$. After the transient, and before much has been consumed, HD therefore makes up half of the molecules being formed, for any $r$.

### What "initially" means

There are two time scales. The first is $R^2/D$, the scale on which the depleted zone forms; the remaining transient then fades slowly, as $1/\sqrt t$. At times much shorter than $R^2/D$ the second term of $k_{AB}$ dominates, and $k_{AB}\propto\sqrt{D_{AB}}$. Keeping the factors $\tfrac12$ for like pairs,

$$\rho_0=\frac{\sqrt{D_H+D_D}}{\tfrac12(2D_H\,2D_D)^{1/4}}
=\frac{2\sqrt{D_H+D_D}}{\sqrt2\,(D_HD_D)^{1/4}}=\sqrt{2\rho}=2.015 .$$

In this continuum model 2.030 is therefore not the limit at vanishing time. A direct numerical solution of the radial equation gives 2.0155 at $D_Ht/R^2=0.001$ and 2.0300 at $D_Ht/R^2=10^4$, in line with the two limits. The value 2.015 needs hops much shorter than $R$. With the oxide parameters below, $D_Ht/R^2=0.001$ is $3.7\times10^{-11}$ s, about a hundred times shorter than the time $3.4\times10^{-9}$ s between hops of 0.3 nm. For atoms hopping on a lattice, the rate at $t\to0$ is finite and proportional to $\Gamma_A+\Gamma_B$, so the ratio starts at 2.030. At long times the rate is again proportional to this sum, so the ratio tends to 2.030 there too.

The second scale is consumption. H disappears faster than D, so the concentrations become unequal. In the general case $n^2$ is replaced by $n_Hn_D$ for HD, $n_H^2$ for H$_2$ and $n_D^2$ for D$_2$. The ratio then acquires the factor

$$\frac{n_Hn_D}{\sqrt{n_H^2n_D^2}}=1 .$$

The ratio of the current rates thus remains 2.030 in this mean-field model, and equal concentrations are not needed for it. The statement that half of the molecules are HD was derived for equal concentrations and does not hold in general.

The accumulated amounts behave differently. If $Y$ denotes molecules formed since the start, and the short transient is neglected,

$$\frac{Y_{HD}}{\sqrt{Y_{H_2}Y_{D_2}}}
=\rho\,\frac{\int n_Hn_D\,dt}{\sqrt{\int n_H^2dt\int n_D^2dt}}\le\rho$$

by the Cauchy–Schwarz inequality. Equality requires $n_H/n_D$ to stay constant. An experiment that collects all the gas at the end therefore measures a smaller ratio than 2.030.

### Numbers for a thick oxide

Consider a 1000 nm SiO$_2$ film at 300 K, where $k_BT=0.02585$ eV. I use rough parameters for atomic hydrogen: prefactor $10^{-4}$ cm$^2$/s, diffusion barrier 0.20 eV and $R=0.4$ nm. Each isotope starts at $10^{17}$ cm$^{-3}$. Then

$$D_H=10^{-4}e^{-0.20/0.02585}=4.37\times10^{-8}\ \mathrm{cm^2/s},$$
$$D_D=D_H/\sqrt2=3.09\times10^{-8}\ \mathrm{cm^2/s}.$$

With $R=4\times10^{-8}$ cm, and keeping more digits than the rough parameters justify only so that the ratio can be checked,

$$W_{H_2}=4\pi RD_Hn^2=2.195\times10^{20}\ \mathrm{cm^{-3}s^{-1}} .$$

The same formula with $D_D$ gives $W_{D_2}=1.552\times10^{20}$, and with $D_H+D_D$ it gives $W_{HD}=3.747\times10^{20}$, in the same unit. The geometric mean of the first two is $1.846\times10^{20}$, and $3.747/1.846=2.030$. The initial molecules are 29.3 % H$_2$, 50.0 % HD and 20.7 % D$_2$.

An H$_2$ molecule uses two H atoms and an HD molecule one, so

$$\frac{dn_H}{dt}=-2W_{H_2}-W_{HD},\qquad \frac{dn_D}{dt}=-2W_{D_2}-W_{HD}.$$

Integrating these equations, half of the H has paired after $1.19\times10^{-4}$ s, when 55.8 % of the D remains. Including the transient in the rate coefficients shortens this time to $1.18\times10^{-4}$ s. The zone-forming scale is $R^2/D_H=3.7\times10^{-8}$ s, more than three thousand times shorter. There is thus an interval in which the transient has little effect on the ratio and little has been consumed. The shift caused by the transient shrinks with time; at the half-time it changes the rate ratio only from 2.0301 to 2.0299.

The accumulated ratio is 2.029 at the half-time. At $4\pi RD_Hn_0t=100$, where $n_0$ is the starting concentration of each isotope, 0.165 % of the H and 0.462 % of the D remain, and the ratio has fallen to 2.003. Atom balance helps to read this last value. When equal initial amounts are fully consumed, $2Y_{H_2}+Y_{HD}=2Y_{D_2}+Y_{HD}$, so $Y_{H_2}=Y_{D_2}$. The early excess of H$_2$ is made up by D$_2$ formed later. The end value is exactly 2. With $x=n_H/n_D$, $S=n_H+n_D$ and $\delta=D_H-D_D$, the rate equations give $dx/dt=-4\pi R\,\delta\,xS$ and $S=\tfrac12n_0x^{p}(1+x)^2$ with $p=2D_D/\delta$. Then $Y_{HD}=\frac{D_H+D_D}{\delta}\int_0^1\tfrac12n_0x^p\,dx=n_0/2$, because $p+1=(D_H+D_D)/\delta$. Hence $Y_{H_2}=Y_{D_2}=n_0/4$ for any $r$, and gas collected after full consumption of equal amounts shows none of the excess 0.03.

### When contact does not guarantee reaction

Suppose atoms at separation $R$ react with a finite rate coefficient $k_a$. The steady profile is $g=1-cR/s$, with $c$ to be determined. The diffusive inflow is $4\pi RD_{AB}c$ and the reaction rate at contact is $k_ag(R)=k_a(1-c)$. Writing $k_D=4\pi RD_{AB}$ and equating the two,

$$k_Dc=k_a(1-c)\quad\Rightarrow\quad c=\frac{k_a}{k_a+k_D},\qquad
k=k_Dc=\frac{k_ak_D}{k_a+k_D}.$$

If $k_a$ is independent of mass and much smaller than $k_D$, all three $k$ are equal and pair counting alone gives $\rho=2$. If $k_a$ equals the H–H value of $k_D$, the ratio is 2.024. If instead $k_a$ follows the relative thermal speed, $\mu^{-1/2}$ with reduced masses $\tfrac12$, $\tfrac23$ and 1, the slow-contact limit is 2.060, so slow contact can move the ratio either way. An isotope-dependent capture radius acts differently: in the diffusion-limited case it multiplies $\rho$ by $R_{HD}/\sqrt{R_{HH}R_{DD}}$.

### Is the diffusivity ratio really $\sqrt2$?

This is the most delicate input. Take a harmonic well with three vibrations and a saddle with two transverse vibrations. The classical hop rate is proportional to

$$\frac{\omega_{w1}\omega_{w2}\omega_{w3}}{\omega_{s1}\omega_{s2}}e^{-E_b/k_BT}.$$

Each frequency varies as $m^{-1/2}$, so three factors above and two below leave $m^{-1/2}$. Doubling the mass at the same barrier and hop length gives $r=\sqrt2$.

At 300 K the vibrations of hydrogen need not be classical. In atomic units, with $\hbar=1$, the classical partition function $k_BT/\omega$ of each mode is replaced by

$$\sum_{j=0}^{\infty}e^{-(j+1/2)\omega/k_BT}=\frac1{2\sinh(\omega/2k_BT)} .$$

There is also tunnelling. A parabolic barrier with frequency $\omega_b$ transmits with probability $1/(1+e^{-2\pi E/\omega_b})$, where $E$ is measured from its top. Let $x=E/k_BT$, $u=\omega_b/k_BT$ and $a=u/2\pi$. Relative to classical passage, the thermal factor is

$$\kappa=\int_{-\infty}^{\infty}\frac{e^{-x}\,dx}{1+e^{-2\pi x/u}}
=a\int_0^\infty\frac{w^{a-1}}{1+w}\,dw=\frac{\pi a}{\sin\pi a}=\frac{u/2}{\sin(u/2)},$$

where $w=e^{-2\pi x/u}$. The integral converges for $0<a<1$, that is, $u<2\pi$. The quantum hop rate is thus

$$\Gamma\propto\kappa\,\frac{\prod_{i=1}^{3}2\sinh(\omega_{wi}/2k_BT)}{\prod_{i=1}^{2}2\sinh(\omega_{si}/2k_BT)}\,e^{-E_b/k_BT}.$$

For an assumed barrier quantum of 0.050 eV for H, $\kappa$ is 1.175 for H and 1.082 for D. Tunnelling alone therefore raises $r$ by a factor 1.085. This factor depends on the barrier shape: an Eckart barrier of height 0.20 eV with the same curvature gives 1.091, which shifts the values of $\rho$ below by up to about 0.002. The vibrations can act in either direction, as two assumed sets of H quanta show:

- **Tight saddle:** 0.040 eV in the well and 0.100 eV at the saddle give $r=1.04$ and $\rho=2.000$.
- **Tight well:** 0.080 eV in the well and 0.060 eV at the saddle give $r=2.13$ and $\rho=2.144$.

In the first set, the zero-point energy rises on the way to the saddle by $2(0.100)/2-3(0.040)/2=0.040$ eV for H. The rise is smaller by $\sqrt2$ for D, so this effect favours D and nearly cancels the advantage of the lighter atom. In the second set the zero-point energy falls, which favours H.

### What survives in a real oxide

The thickness resembles that of a thick field oxide, and the diffusion parameters are rough values for atomic H in silica. The concentration is high: the initial H loss is $2W_{H_2}+W_{HD}=8.1\times10^{20}$ cm$^{-3}$s$^{-1}$, so the example describes a sudden intense release, not slow release during normal operation. Real films also have surfaces that remove atoms. Here the slowest escape mode, with rate $\pi^2D_H/L^2$ for thickness $L$, is 0.53 % of the initial pairing rate per H atom. Atoms near the surfaces leave sooner than this mode suggests: without pairing, a fraction of about $4\sqrt{D_Ht/\pi}/L$, or 5 % of the H, would have left by the half-time. Using diffusion profiles with absorbing surfaces, but without pairing, the film-averaged ratio at the half-time is 2.0296. The escape-to-pairing ratio scales as $1/(nL^2)$. At the same concentration, a 10 nm gate oxide would have it $10^4$ times larger, about 53, and most atoms would escape before pairing.

Immobile traps that hold atoms permanently, and keep them from reacting with mobile atoms, change $n_H$ and $n_D$ but not the ratio of current pairing rates. Suppose traps at density $n_0$ each capture atoms at $4\pi RD_i$ for isotope $i$, and can hold so many that they never fill. The accumulated ratio at the same late time is then 2.0045 instead of 2.0028. Traps with room for only one atom would fill appreciably here, and this number does not apply to them. Crowding is also weak. A partner at distance $\lambda$ needs a time of order $\lambda^2/D$ to arrive, while other atoms remove it in about $1/(4\pi RDn)$. These times match at $\lambda=1/\sqrt{4\pi Rn}$, and $R/\lambda=0.009$ suggests corrections of order 1 % to the individual rates; any common part cancels in $\rho$.

Among the effects sized here, quantum motion gives the widest range, although it rests on assumed frequencies: the two mode sets move the ratio from 2.03 to 2.00 or 2.14. Slow contact reaction gives 2.00 to 2.06, depending on how $k_a$ varies with mass. Three further effects are not sized for a real oxide. A glass has a spread of barriers, two atoms with parallel electron spins do not bind when they meet, and atoms may be born in pairs. If H$_2$ and D$_2$ are split and the fragments recombine with their original partners, the extra like pairs lower the ratio. The value 2.03 therefore belongs to randomly placed atoms, a common capture radius, full reaction at contact and $r=\sqrt2$. The remaining digits are in the numerical output.

## Table of computed values

```
diffusivity ratio r: 1.41421
rate ratio, formula: 2.03010
rate ratio, lattice master equation: 2.03010
zero-time limit of ratio: 2.01500
radial solution, D_H t/R^2 = 0.001: 2.0155
radial solution, D_H t/R^2 = 10000: 2.0300
temperature: 300 K
thermal energy: 0.02585 eV
diffusion prefactor (rough): 1.0e-04 cm2/s
diffusion barrier (rough): 0.20 eV
capture radius (rough): 0.4 nm
concentration of each isotope: 1.0e+17 cm^-3
oxide thickness: 1000 nm
D_H: 4.367e-08 cm2/s
D_D: 3.088e-08 cm2/s
H2 formation rate: 2.195e+20 cm^-3 s^-1
HD formation rate: 3.747e+20 cm^-3 s^-1
D2 formation rate: 1.552e+20 cm^-3 s^-1
geometric mean H2,D2: 1.846e+20 cm^-3 s^-1
initial share H2: 29.29 %
initial share HD: 50.00 %
initial share D2: 20.71 %
time scale R^2/D_H: 3.66e-08 s
time for half the H to pair: 1.194e-04 s
D left at that time: 55.80 %
accumulated yield ratio then: 2.0291
reduced end time 4 pi R D_H n0 t: 100
H left at end time: 0.165 %
D left at end time: 0.462 %
accumulated yield ratio at end: 2.0028
same, traps at density n0: 2.0045
rate ratio with transient at half-time: 2.02993
rate ratio, partial contact reaction: 2.0238
surface escape / pairing loss of H: 0.0053
film-averaged ratio at half-time: 2.02960
crowding parameter R sqrt(4 pi R n): 0.0090
assumed barrier quantum, H: 0.050 eV
tunnelling factor H: 1.1747
tunnelling factor D: 1.0824
tight saddle, well and saddle quanta: 0.040, 0.100 eV
tight saddle: r = 1.0429
tight saddle: rate ratio = 2.0004
tight well, well and saddle quanta: 0.080, 0.060 eV
tight well: r = 2.1282
tight well: rate ratio = 2.1443
```
